# Mobility Anisotropy from Elliptical Surface Roughness in a Circular Band: verification in Python

```python
# Result under test: for a circular 2D band and roughness with autocorrelation
#   D^2 exp(-x^2/Lx^2 - y^2/Ly^2),
# the degenerate roughness-limited mobilities obey, with a = k Lx, b = k Ly,
#   ln(mu_x/mu_y) = (3/8)(a^2-b^2) - (a^4-b^4)/64 + sixth order,
# so the anisotropy vanishes when both a and b go to zero.
# Symbols: k Fermi wavevector, D rms height, Lx, Ly correlation lengths,
# gamma0 white-noise scattering rate, tau relaxation time in units 1/gamma0,
# screen = screening wavevector / k, background = isotropic rate / gamma0.
# Energies are in eV and lengths in nm unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import ive, ai_zeros, expit


def boltzmann_tensor(a, b, screen=0.0, background=0.0, points=240):
    """Mobility tensor in units e/(m gamma0), from the angular integral equation."""
    angle = 2 * np.pi * np.arange(points) / points
    velocity = np.column_stack([np.cos(angle), np.sin(angle)])
    dq = velocity[:, None, :] - velocity[None, :, :]
    kernel = np.exp(-(a**2 * dq[:, :, 0]**2 + b**2 * dq[:, :, 1]**2) / 4)
    if screen > 0:
        q = np.sqrt((dq**2).sum(axis=2))
        kernel = kernel * (q / (q + screen))**2
    kernel = kernel + background
    collision = (np.diag(kernel.sum(axis=1)) - kernel) / points
    # The added constant matrix fixes the free particle-number mode only.
    response = np.linalg.solve(collision + 1.0 / points, velocity)
    return 2 * velocity.T @ response / points


def harmonic_tau(a, b, screen=0.0, background=0.0, count=10):
    """tau_x, tau_y from the Bessel-function matrix in odd harmonics."""
    nodes, weights = np.polynomial.legendre.leggauss(120)
    phi = np.pi * (nodes + 1) / 2
    weights = weights / 2
    u = 2 * np.sin(phi / 2)
    sigma, delta = (a**2 + b**2) / 8, (a**2 - b**2) / 8
    factor = weights * (u / (u + screen))**2
    factor = factor * np.exp(-(sigma - abs(delta)) * u**2)
    bessel = np.array([ive(j, delta * u**2) for j in range(2 * count)])
    odd = 2 * np.arange(count) + 1
    sines = np.sin(odd[:, None] * phi / 2)
    low = np.abs(odd[:, None] - odd[None, :]) // 2
    high = (odd[:, None] + odd[None, :]) // 2
    result = []
    for sign in (-1, 1):
        matrix = np.einsum('p,mnp,mp,np->mn', factor,
                           bessel[low] + sign * bessel[high], sines, sines)
        matrix = matrix + background * np.eye(count) / 2
        result.append(np.linalg.inv(matrix)[0, 0] / 2)
    return np.array(result)


def log_ratio(a, b, **options):
    tensor = boltzmann_tensor(a, b, **options)
    return np.log(tensor[0, 0] / tensor[1, 1])


def one_term(a, b):
    return 3 * (a**2 - b**2) / 8


def two_term(a, b):
    return one_term(a, b) - (a**4 - b**4) / 64


def screened_coefficient(screen):
    phi = np.pi * (np.arange(4000) + 0.5) / 4000
    u = 2 * np.sin(phi / 2)
    weight = (u / (u + screen))**2
    return np.sum(weight * u**4) / np.sum(weight * u**2)


# ---- worked example: Si(100) inversion layer, rough typical values ----
mass, mass_heavy, valleys = 0.19, 0.916, 2
density_cm2 = 5e12
height, Lx, Ly = 0.4, 3.0, 1.5
eps_si, eps_ox = 11.7, 3.9
temperature_low, temperature_use = 4.2, 300.0
hbar2_m0 = const.hbar**2 / const.m_e / const.e * 1e18
hbar2_m = hbar2_m0 / mass
density = density_cm2 * 1e-14
kF = np.sqrt(2 * np.pi * density / valleys)
wavelength = 2 * np.pi / kF
fermi_energy = hbar2_m * kF**2 / 2
field = const.e * density * 1e18 / (2 * eps_si * const.epsilon_0) * 1e-9
gamma0 = field**2 * np.pi * height**2 * Lx * Ly / hbar2_m
mobility_unit = const.e / (mass * const.m_e) * const.hbar / (gamma0 * const.e) * 1e4
a0, b0 = kF * Lx, kF * Ly

# ---- spectrum from the autocorrelation by direct quadrature ----
xs = np.linspace(-8 * Lx, 8 * Lx, 401)
ys = np.linspace(-8 * Ly, 8 * Ly, 401)
X, Y = np.meshgrid(xs, ys, indexing='ij')
qx, qy = 0.5, 0.8
direct = np.sum(height**2 * np.exp(-X**2 / Lx**2 - Y**2 / Ly**2)
                * np.cos(qx * X + qy * Y)) * (xs[1] - xs[0]) * (ys[1] - ys[0])


def spectrum(px, py):
    return (np.pi * height**2 * Lx * Ly
            * np.exp(-(px**2 * Lx**2 + py**2 * Ly**2) / 4))


assert abs(direct / spectrum(qx, qy) - 1) < 1e-8

# ---- golden-rule prefactor from a sum over a Cartesian k grid ----
start = 0.7
grid = np.linspace(-1.4 * kF, 1.4 * kF, 801)
KX, KY = np.meshgrid(grid, grid, indexing='ij')
width = 1e-3
mismatch = hbar2_m * (KX**2 + KY**2) / 2 - fermi_energy
delta_peak = np.exp(-mismatch**2 / (2 * width**2)) / (width * np.sqrt(2 * np.pi))
golden = (2 * np.pi * field**2 * np.sum(
    spectrum(kF * np.cos(start) - KX, kF * np.sin(start) - KY) * delta_peak)
    * (grid[1] - grid[0])**2 / (2 * np.pi)**2)
ring = 2 * np.pi * np.arange(400) / 400
ring_mean = np.mean(np.exp(-(a0**2 * (np.cos(start) - np.cos(ring))**2
                             + b0**2 * (np.sin(start) - np.sin(ring))**2) / 4))
# Tolerance covers the finite energy width of the smoothed delta function.
assert abs(golden / (gamma0 * ring_mean) - 1) < 5e-3

# ---- integral equation against the Bessel matrix ----
for a, b, s, bg in [(a0, b0, 0, 0), (2.5, 0.7, 0, 0), (0.6, 2.0, 0, 0.4),
                    (1.5, 0.8, 3.0, 0)]:
    tensor = boltzmann_tensor(a, b, screen=s, background=bg)
    assert np.allclose(np.diag(tensor), harmonic_tau(a, b, s, bg), rtol=2e-4)
    assert abs(tensor[0, 1]) < 1e-8 * tensor[0, 0]

# ---- white-noise limit, series and order of its remainder ----
assert abs(log_ratio(1e-3, 5e-4)) < 1e-6
assert np.allclose(boltzmann_tensor(1e-3, 5e-4), np.eye(2), atol=1e-5)
rest_big = log_ratio(0.4, 0.2) - two_term(0.4, 0.2)
rest_small = log_ratio(0.2, 0.1) - two_term(0.2, 0.1)
remainder_order = np.log2(rest_big / rest_small)
assert abs(remainder_order - 6) < 0.25

# ---- screening: coefficient and its range ----
for s in (0.5, 3.0, 20.0):
    found = 8 * log_ratio(0.1, 0.05, screen=s, points=400) / (0.1**2 - 0.05**2)
    assert abs(found / screened_coefficient(s) - 1) < 5e-3
coefficients = [screened_coefficient(s) for s in (0, 0.1, 1, 5, 50, 1e5)]
assert np.all(np.diff(coefficients) > 0)
assert abs(coefficients[0] - 3) < 1e-6 and abs(coefficients[-1] - 10 / 3) < 1e-4

# ---- both lengths long: angular diffusion; one length short: no saturation ----
h = (4 * np.sin(ring)**2 + np.cos(ring)**2)**1.5
saturation = np.mean(np.sin(ring)**2 * h) / np.mean(np.cos(ring)**2 * h)
long_ratio = np.exp(log_ratio(60, 30, points=720))
assert abs(long_ratio / saturation - 1) < 0.02
short_scan = [(a, np.exp(log_ratio(a, 0.01, points=400))) for a in (1, 2, 4, 8)]
assert np.all(np.diff([r for _, r in short_scan]) > 0) and short_scan[1][1] > 1.5

# ---- example results ----
tau_x, tau_y = np.diag(boltzmann_tensor(a0, b0))
exact_log = np.log(tau_x / tau_y)
single = harmonic_tau(a0, b0, count=1)
assert tau_x >= single[0] and tau_y >= single[1]
threshold = brentq(lambda a: np.exp(log_ratio(a, a / 2)) - 1.01, 0.05, 0.5)

# ---- neglected effects ----
dos = valleys / (np.pi * hbar2_m)
q_screen = (const.e / (const.epsilon_0 * (eps_si + eps_ox)) * 1e9) * dos
screen0 = q_screen / kF
screened = np.diag(boltzmann_tensor(a0, b0, screen=screen0, points=400))
equal_rate = 2 / (tau_x + tau_y)
diluted = harmonic_tau(a0, b0, background=equal_rate)


def thermal_tau(temperature, level):
    """Mobility in units e/(m gamma0) of the lowest subband at temperature."""
    kT = const.k * temperature / const.e
    nodes, weights = np.polynomial.legendre.leggauss(100)
    bottom, top = max(0.0, level - 30 * kT), level + 30 * kT
    energy = bottom + (top - bottom) * (nodes + 1) / 2
    occupation = expit(-(energy - level) / kT)
    slope = occupation * (1 - occupation) / kT
    taus = np.array([harmonic_tau(np.sqrt(2 * e / hbar2_m) * Lx,
                                  np.sqrt(2 * e / hbar2_m) * Ly) for e in energy])
    integral = (weights * slope * energy) @ taus * (top - bottom) / 2
    return integral / (kT * np.logaddexp(0, level / kT))


cold = thermal_tau(temperature_low, fermi_energy)
assert np.allclose(cold, [tau_x, tau_y], rtol=2e-3)

airy = -ai_zeros(2)[0]


def well_level(mz, index):
    return (hbar2_m0 / (2 * mz))**(1 / 3) * field**(2 / 3) * airy[index]


gap_primed = well_level(mass, 0) - well_level(mass_heavy, 0)
gap_second = well_level(mass_heavy, 1) - well_level(mass_heavy, 0)
# Triangular-well gaps only: a self-consistent well with little depletion charge
# can put them below the Fermi energy, so single-subband filling is an assumption.
assert fermi_energy < min(gap_primed, gap_second)
dos_primed = 4 * np.sqrt(mass * mass_heavy) / (np.pi * hbar2_m0)
kT_use = const.k * temperature_use / const.e


def populations(level):
    return kT_use * np.array([dos * np.logaddexp(0, level / kT_use),
                              dos * np.logaddexp(0, (level - gap_second) / kT_use),
                              dos_primed * np.logaddexp(0, (level - gap_primed) / kT_use)])


level_use = brentq(lambda e: populations(e).sum() - density, -0.5, 0.5)
share = populations(level_use) / density
warm = thermal_tau(temperature_use, level_use)

# ---- output ----
print(f"mass {mass} m0, valleys {valleys}, density {density_cm2:.1e} cm^-2")
print(f"rms height {height} nm, Lx {Lx} nm, Ly {Ly} nm")
print(f"relative permittivity Si {eps_si}, oxide {eps_ox}")
print(f"Fermi wavevector {kF:.4f} nm^-1, wavelength {wavelength:.2f} nm")
print(f"Fermi energy {fermi_energy*1e3:.2f} meV")
print(f"average field {field*10:.4f} MV/cm")
print(f"k Lx = {a0:.4f}, k Ly = {b0:.4f}")
print(f"hbar*gamma0 {gamma0*1e3:.3f} meV")
print(f"white-noise mobility e/(m gamma0) {mobility_unit:.1f} cm2/Vs")
print(f"gamma0*tau: x {tau_x:.4f}, y {tau_y:.4f}")
print(f"single-harmonic gamma0*tau: x {single[0]:.4f}, y {single[1]:.4f}")
print(f"mobility x {mobility_unit*tau_x:.1f} cm2/Vs")
print(f"mobility y {mobility_unit*tau_y:.1f} cm2/Vs")
print(f"ratio mu_x/mu_y {np.exp(exact_log):.4f}, its log {exact_log:.4f}")
print(f"log ratio: one term {one_term(a0,b0):.4f}, two terms {two_term(a0,b0):.4f}")
print(f"ratio from two terms {np.exp(two_term(a0,b0)):.4f}")
print(f"order of series remainder (fitted) {remainder_order:.3f}")
print("density scan: n (cm^-2), wavelength (nm), ratio, two-term ratio")
for n_cm2 in (1e11, 5e11, 1e12, 2e12, 5e12):
    k = np.sqrt(2 * np.pi * n_cm2 * 1e-14 / valleys)
    print(f"  {n_cm2:.0e}  {2*np.pi/k:.2f}  {np.exp(log_ratio(k*Lx,k*Ly)):.4f}"
          f"  {np.exp(two_term(k*Lx,k*Ly)):.4f}")
print(f"1% anisotropy at Lx=2Ly: k Lx {threshold:.4f},"
      f" Lx/wavelength {threshold/(2*np.pi):.4f}")
print("scan at Lx=2Ly: k Lx, ratio, two-term ratio")
for a in (0.5, 1, 2, 4, 8, 16):
    print(f"  {a}  {np.exp(log_ratio(a,a/2,points=400)):.4f}"
          f"  {np.exp(two_term(a,a/2)):.4g}")
print(f"ratio at k Lx=60: {long_ratio:.4f}; diffusion limit {saturation:.4f}")
print("k Ly=0.01: (k Lx, ratio) " + ", ".join(f"({a}, {r:.3f})" for a, r in short_scan))
print(f"screening wavevector {q_screen:.3f} nm^-1, over k {screen0:.3f}")
print(f"screened coefficient R {screened_coefficient(screen0):.4f} (unscreened 3)")
print(f"thin-layer screened mobility: x {mobility_unit*screened[0]:.0f},"
      f" y {mobility_unit*screened[1]:.0f} cm2/Vs")
print(f"thin-layer screened ratio {screened[0]/screened[1]:.4f}")
print(f"ratio with equal isotropic background rate {diluted[0]/diluted[1]:.4f}")
print(f"ratio at {temperature_low} K {cold[0]/cold[1]:.4f}")
print(f"ratio at {temperature_use:.0f} K, lowest subband with triangular-well filling {warm[0]/warm[1]:.4f}")
print(f"triangular-well estimate of subband gaps: second {gap_second*1e3:.1f}, primed {gap_primed*1e3:.1f} meV")
print(f"triangular-well estimate of shares at 300 K: lowest {share[0]:.3f}, second {share[1]:.3f},"
      f" primed {share[2]:.3f}")
print(f"k * mean free path: x {2*fermi_energy*tau_x/gamma0:.2f},"
      f" y {2*fermi_energy*tau_y/gamma0:.2f}")
print("all assertions hold")
```

Printed output:

```
mass 0.19 m0, valleys 2, density 5.0e+12 cm^-2
rms height 0.4 nm, Lx 3.0 nm, Ly 1.5 nm
relative permittivity Si 11.7, oxide 3.9
Fermi wavevector 0.3963 nm^-1, wavelength 15.85 nm
Fermi energy 31.50 meV
average field 0.3866 MV/cm
k Lx = 1.1890, k Ly = 0.5945
hbar*gamma0 8.432 meV
white-noise mobility e/(m gamma0) 722.6 cm2/Vs
gamma0*tau: x 2.2195, y 1.5434
single-harmonic gamma0*tau: x 2.2177, y 1.5413
mobility x 1603.9 cm2/Vs
mobility y 1115.3 cm2/Vs
ratio mu_x/mu_y 1.4381, its log 0.3633
log ratio: one term 0.3976, two terms 0.3683
ratio from two terms 1.4453
order of series remainder (fitted) 5.974
density scan: n (cm^-2), wavelength (nm), ratio, two-term ratio
  1e+11  112.10  1.0080  1.0080
  5e+11  50.13  1.0403  1.0403
  1e+12  35.45  1.0814  1.0815
  2e+12  25.07  1.1665  1.1669
  5e+12  15.85  1.4381  1.4453
1% anisotropy at Lx=2Ly: k Lx 0.1883, Lx/wavelength 0.0300
scan at Lx=2Ly: k Lx, ratio, two-term ratio
  0.5  1.0718  1.072
  1  1.3030  1.306
  2  2.2862  2.437
  4  3.1923  2.117
  8  2.5292  5.75e-19
  16  2.4472  0
ratio at k Lx=60: 2.4262; diffusion limit 2.4247
k Ly=0.01: (k Lx, ratio) (1, 1.428), (2, 3.194), (4, 12.248), (8, 50.902)
screening wavevector 1.841 nm^-1, over k 4.646
screened coefficient R 3.2742 (unscreened 3)
thin-layer screened mobility: x 24449, y 16234 cm2/Vs
thin-layer screened ratio 1.5060
ratio with equal isotropic background rate 1.2012
ratio at 4.2 K 1.4384
ratio at 300 K, lowest subband with triangular-well filling 2.1036
triangular-well estimate of subband gaps: second 69.3, primed 63.9 meV
triangular-well estimate of shares at 300 K: lowest 0.615, second 0.060, primed 0.325
k * mean free path: x 16.58, y 11.53
all assertions hold
```
